# Four equivalent bond orbitals from the a1 and t2 levels of silane: a program that tests the result

```python
"""Bond orbitals of a tetrahedral ML4 molecule, tested on SiH4.

Result under test: with a1 orbital a (energy E_a) and t2 orbitals t_x,t_y,t_z
(energy E_t), the orbitals chi_i = (a + s_i.t)/2 are equivalent, and
  beta  = <chi_i|F|chi_j> = (E_a - E_t)/4   for i != j,
  alpha = <chi_i|F|chi_i> = (E_a + 3 E_t)/4.
F is the Fock operator; s_i/sqrt(3) is the unit vector towards ligand i.
Internal work is in atomic units; each printed value is given with its unit.
"""
from itertools import permutations
import numpy as np
import scipy.constants as sc
from scipy.linalg import expm
from scipy.optimize import minimize, minimize_scalar
from pyscf import gto, scf, cc
from pyscf.data import elements

EV = sc.value('Hartree energy in eV')
NM = sc.value('Bohr radius') * 1e9
HARTREE_J = sc.value('Hartree energy')
SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
PAIRS = np.triu_indices(4, 1)
N_CORE = 5                      # Si 1s, 2s, 2p
rng = np.random.default_rng(7)


def hartree_fock(h_positions, basis='cc-pvdz'):
    atoms = [['Si', (0.0, 0.0, 0.0)]]
    atoms += [['H', tuple(float(c) for c in p)] for p in h_positions]
    mol = gto.M(atom=atoms, basis=basis, unit='Bohr', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def tetrahedron(bond):
    return bond * SIGNS / np.sqrt(3)


def valence_data(mf):
    """Valence orbitals, their energies, and position matrices."""
    orbitals = mf.mo_coeff[:, N_CORE:N_CORE + 4]
    position = np.einsum('xpq,pi,qj->xij', mf.mol.intor('int1e_r'),
                         orbitals, orbitals)
    return orbitals, mf.mo_energy[N_CORE:N_CORE + 4], position


def localize(mf):
    """Maximize the sum of squared centroids; no symmetry is used.

    Returns the Fock matrix, centroids and mixing matrix, ordered by ligand.
    Orbital phases are chosen to give a positive overlap with the a1 orbital.
    """
    orbitals, _, position = valence_data(mf)

    def rotation(params):
        generator = np.zeros((4, 4))
        generator[PAIRS] = params
        return expm(generator - generator.T)

    def centroids(mix):
        return np.einsum('ki,xkl,li->xi', mix, position, mix)

    runs = [minimize(lambda p: -np.sum(centroids(rotation(p))**2),
                     rng.normal(size=6), method='BFGS',
                     options={'gtol': 1e-6}) for _ in range(4)]
    mix = rotation(min(runs, key=lambda r: r.fun).x)
    mix = mix * np.sign(mix[0])
    site = np.argmax(SIGNS @ centroids(mix), axis=0)
    assert sorted(site) == [0, 1, 2, 3]
    mix = mix[:, np.argsort(site)]
    local = orbitals @ mix
    return local.T @ mf.get_fock() @ local, centroids(mix), mix


# General theorem: random matrix averaged over all permutations of four sites
raw = rng.normal(size=(4, 4))
raw = raw + raw.T
average = np.mean([raw[np.ix_(p, p)] for p in permutations(range(4))], axis=0)
levels, vectors = np.linalg.eigh(average)
i_a1 = np.argmax(abs(vectors.sum(axis=0)))
others = np.delete(levels, i_a1)
assert np.ptp(others) < 1e-12
assert abs((levels[i_a1] - others.mean()) / 4 - average[0, 1]) < 1e-12

# Equilibrium silane
search = minimize_scalar(lambda r: hartree_fock(tetrahedron(r)).e_tot,
                         bounds=(2.6, 3.0), method='bounded',
                         options={'xatol': 1e-3})
bond = search.x
assert 2.62 < bond < 2.98
mf = hartree_fock(tetrahedron(bond))
orbitals, energy, position = valence_data(mf)
e_a, e_t = energy[0], energy[1:].mean()
assert np.ptp(energy[1:]) * EV < 1e-4
alpha, beta = (e_a + 3 * e_t) / 4, (e_a - e_t) / 4

# Align the t2 set with x, y, z through its dipole elements with a1
dipole = position[:, 0, 1:]
A = np.linalg.norm(dipole) / np.sqrt(3)
align = dipole.T / A
assert np.allclose(align.T @ align, np.eye(3), atol=1e-4)
a_orb, t_orb = orbitals[:, 0], orbitals[:, 1:] @ align
r_ao = mf.mol.intor('int1e_r')
B = t_orb[:, 1] @ r_ao[0] @ t_orb[:, 2]
chi = 0.5 * (a_orb[:, None] + t_orb @ SIGNS.T)
chi_other = 0.5 * (a_orb[:, None] - t_orb @ SIGNS.T)
fock = mf.get_fock()
expected = beta * np.ones((4, 4)) + (alpha - beta) * np.eye(4)


def centroid_along_bond(functions):
    vectors = np.einsum('pi,xpq,qi->ix', functions, r_ao, functions)
    along = np.sum(vectors * SIGNS, axis=1) / np.sqrt(3)
    assert np.allclose(vectors, along[:, None] * SIGNS / np.sqrt(3), atol=1e-4)
    assert np.ptp(along) < 1e-4
    return along.mean()


for functions in (chi, chi_other):
    assert np.allclose(functions.T @ mf.get_ovlp() @ functions, np.eye(4),
                       atol=1e-4)
    assert np.allclose(functions.T @ fock @ functions, expected, atol=1e-5)
center, center_other = centroid_along_bond(chi), centroid_along_bond(chi_other)
assert abs(center - np.sqrt(3) * (B + A) / 2) < 1e-4
assert abs(center_other - np.sqrt(3) * (B - A) / 2) < 1e-4
assert B > 0 and center > abs(center_other)

# Equivalence in real space: a threefold rotation and a fourfold
# rotation-reflection together generate the whole tetrahedral group
points = rng.normal(scale=1.5, size=(40, 3))
values = mf.mol.eval_gto('GTOval_sph', points) @ chi
for operation in (np.array([[0, 1, 0], [0, 0, 1], [1, 0, 0]], float),
                  np.array([[0, 1, 0], [-1, 0, 0], [0, 0, -1]], float)):
    moved = mf.mol.eval_gto('GTOval_sph', points @ operation.T) @ chi
    for i in range(4):
        j = int(np.argmax(SIGNS @ (operation @ SIGNS[i])))
        assert np.allclose(moved[:, j], values[:, i], atol=1e-4)

# Independent localized orbitals
fock_loc, center_loc, mix_loc = localize(mf)
coupling_loc = fock_loc[PAIRS]
assert np.max(abs(coupling_loc - beta)) * EV < 2e-3
assert np.max(abs(np.diag(fock_loc) - alpha)) * EV < 2e-3
assert np.allclose(mix_loc[0], 0.5, atol=1e-3)
assert np.allclose(np.linalg.norm(center_loc, axis=0), center, atol=1e-3)

# Larger basis at the same geometry
mf_tz = hartree_fock(tetrahedron(bond), 'cc-pvtz')
energy_tz = mf_tz.mo_energy[N_CORE:N_CORE + 4]
beta_tz = (energy_tz[0] - energy_tz[1:].mean()) / 4

# Ionization energies with relaxation and correlation
ccsd = cc.RCCSD(mf, frozen=N_CORE)
ccsd.verbose = 0
ccsd.kernel()
assert ccsd.converged
ip, ip_vectors = ccsd.ipccsd(nroots=4, koopmans=True)
ip = np.array(ip).real
ip_vectors = np.array(ip_vectors).real
share = ip_vectors[:, :4]**2 / np.sum(ip_vectors**2, axis=1)[:, None]
root_a = int(np.argmax(share[:, 0]))
assert share[root_a, 0] > 0.6
ip_a, ip_t = ip[root_a], np.delete(ip, root_a)
assert np.ptp(ip_t) * EV < 5e-3
beta_ip = -(ip_a - ip_t.mean()) / 4

# Nuclear motion: harmonic thermal displacement along a chosen pattern
temperature = 900.0
kT = sc.k * temperature / HARTREE_J
mass_h = elements.MASSES[1] * sc.atomic_mass / sc.m_e


def thermal_motion(pattern):
    """Pattern has unit norm and moves hydrogen only."""
    step = 0.05
    home = tetrahedron(bond)
    plus = hartree_fock(home + step * pattern).e_tot
    minus = hartree_fock(home - step * pattern).e_tot
    stiffness = (plus + minus - 2 * mf.e_tot) / step**2
    assert stiffness > 0
    omega = np.sqrt(stiffness / mass_h)
    rms = np.sqrt(1 / (2 * mass_h * omega * np.tanh(omega / (2 * kT))))
    displaced = hartree_fock(home + rms * pattern)
    return omega, rms, displaced, localize(displaced)[0]


bend = SIGNS * np.array([-1, -1, 2]) / np.sqrt(24)
w_bend, q_bend, mf_bend, fock_bend = thermal_motion(bend)
stretch = np.zeros((4, 3))
stretch[0] = SIGNS[0] / np.sqrt(3)
w_str, q_str, mf_str, fock_str = thermal_motion(stretch)

# Bent molecule: one a1, one b2 and one e pair; two different couplings
lev = mf_bend.mo_energy[N_CORE:N_CORE + 4]
if lev[2] - lev[1] < lev[3] - lev[2]:
    e_pair, e_b2 = lev[1:3], lev[3]
else:
    e_pair, e_b2 = lev[2:4], lev[1]
assert np.ptp(e_pair) * EV < 1e-3
e_e = e_pair.mean()
beta1 = (lev[0] + e_b2 - 2 * e_e) / 4
beta2 = (lev[0] - e_b2) / 4
same_side = [fock_bend[0, 3], fock_bend[1, 2]]
cross = [fock_bend[0, 1], fock_bend[0, 2], fock_bend[1, 3], fock_bend[2, 3]]
assert np.max(abs(np.array(same_side) - beta1)) * EV < 3e-3
assert np.max(abs(np.array(cross) - beta2)) * EV < 3e-3
assert abs(beta1 - beta2) * EV > 0.02


def show(label, value, unit, digits=3):
    print(f'{label}: {value:.{digits}f} {unit}')


print('SiH4, RHF/cc-pVDZ unless another level is named')
show('Si-H bond length', bond * NM, 'nm', 4)
show('a1 orbital energy E_a', e_a * EV, 'eV')
show('t2 orbital energy E_t', e_t * EV, 'eV')
show('gap E_a - E_t', (e_a - e_t) * EV, 'eV')
show('alpha from formula', alpha * EV, 'eV')
show('beta from formula', beta * EV, 'eV')
show('beta from formula', beta * HARTREE_J * sc.N_A / 1000, 'kJ/mol', 1)
show('localized orbitals, mean diagonal', np.diag(fock_loc).mean() * EV, 'eV')
show('localized orbitals, lowest coupling', coupling_loc.min() * EV, 'eV')
show('localized orbitals, highest coupling', coupling_loc.max() * EV, 'eV')
show('localized orbitals, mean a1 coefficient', mix_loc[0].mean(), '(no unit)')
show('dipole element A', A * NM, 'nm', 4)
show('dipole element B', B * NM, 'nm', 4)
show('centroid along bond, plus sign', center * NM, 'nm', 4)
show('centroid along bond, minus sign', center_other * NM, 'nm', 4)
show('beta in cc-pVTZ, same geometry', beta_tz * EV, 'eV')
show('EOM-IP-CCSD a1 ionization energy', ip_a * EV, 'eV')
show('EOM-IP-CCSD t2 ionization energy', ip_t.mean() * EV, 'eV')
show('effective beta from EOM-IP-CCSD', beta_ip * EV, 'eV')
show('chosen temperature', temperature, 'K', 0)
show('e bend, vibrational quantum', w_bend * EV, 'eV', 4)
show('e bend, rms shift of each H', q_bend / 2 * NM, 'nm', 4)
show('bent molecule, E_a', lev[0] * EV, 'eV')
show('bent molecule, E_b2', e_b2 * EV, 'eV')
show('bent molecule, E_e', e_e * EV, 'eV')
show('bent molecule, beta1 (2 pairs), formula', beta1 * EV, 'eV')
show('bent molecule, beta1, localized', np.mean(same_side) * EV, 'eV')
show('bent molecule, beta2 (4 pairs), formula', beta2 * EV, 'eV')
show('bent molecule, beta2, localized', np.mean(cross) * EV, 'eV')
show('one-bond stretch, vibrational quantum', w_str * EV, 'eV', 4)
show('one-bond stretch, rms shift of H', q_str * NM, 'nm', 4)
show('stretched molecule, lowest coupling', fock_str[PAIRS].min() * EV, 'eV')
show('stretched molecule, highest coupling', fock_str[PAIRS].max() * EV, 'eV')
print('OK')
```

It prints:

```
SiH4, RHF/cc-pVDZ unless another level is named
Si-H bond length: 0.1486 nm
a1 orbital energy E_a: -19.914 eV
t2 orbital energy E_t: -13.174 eV
gap E_a - E_t: -6.740 eV
alpha from formula: -14.859 eV
beta from formula: -1.685 eV
beta from formula: -162.6 kJ/mol
localized orbitals, mean diagonal: -14.859 eV
localized orbitals, lowest coupling: -1.685 eV
localized orbitals, highest coupling: -1.685 eV
localized orbitals, mean a1 coefficient: 0.500 (no unit)
dipole element A: 0.0742 nm
dipole element B: 0.0609 nm
centroid along bond, plus sign: 0.1170 nm
centroid along bond, minus sign: -0.0115 nm
beta in cc-pVTZ, same geometry: -1.661 eV
EOM-IP-CCSD a1 ionization energy: 18.334 eV
EOM-IP-CCSD t2 ionization energy: 12.644 eV
effective beta from EOM-IP-CCSD: -1.423 eV
chosen temperature: 900 K
e bend, vibrational quantum: 0.1289 eV
e bend, rms shift of each H: 0.0077 nm
bent molecule, E_a: -19.907 eV
bent molecule, E_b2: -13.506 eV
bent molecule, E_e: -12.982 eV
bent molecule, beta1 (2 pairs), formula: -1.862 eV
bent molecule, beta1, localized: -1.862 eV
bent molecule, beta2 (4 pairs), formula: -1.600 eV
bent molecule, beta2, localized: -1.600 eV
one-bond stretch, vibrational quantum: 0.2823 eV
one-bond stretch, rms shift of H: 0.0088 nm
stretched molecule, lowest coupling: -1.705 eV
stretched molecule, highest coupling: -1.639 eV
OK
```
